# A thermally activated capacitance step from dopant freeze-out alone: verification in Python

```python
"""
Result under test: a Schottky diode with a freezing dopant and NO deep trap has
a thermally activated capacitance step at
    omega0 = (q mu p / eps) (W / L),
falling from eps/W to eps/L per area.  p: bulk hole density, mu: mobility,
W: depletion width, L: thickness, eps: permittivity.
Independent road: nonlinear Poisson for the bands, then linearized Poisson,
hole continuity and level kinetics on a grid; no equivalent circuit is assumed.
Internal units: cm, s, V, C, F.  Energies in eV.  exp(i omega t) convention.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q = sc.e
EPS_R = 9.7
eps = EPS_R * sc.epsilon_0 / 100          # F/cm
N_ACC, E_ACC, G_ACC = 1e17, 0.20, 4.0     # acceptor density, energy, degeneracy
N_DON = 1e16                              # compensating donors
SIG_ACC = 1e-13                           # acceptor capture cross-section, cm2
MU300, MU_EXP = 100.0, 2.0                # mobility and its power of 1/T
THICK, AREA = 0.03, 0.01                  # cm, cm2
BARRIER, V_REV = 1.5, 1.0                 # hole barrier (eV), reverse bias (V)
E_TRAP, SIG_TRAP, N_TRAP = 0.50, 1e-15, 5e15   # used only in the control
T_EX = 170.0


def device(T, thick=THICK, comp=N_DON, v_rev=V_REV, sig=SIG_ACC,
           trap=0.0, mass=1.0):
    """Bulk statistics and closed-form depletion width."""
    vt = sc.k * T / q
    m = mass * sc.m_e
    nv = 2 * (2 * np.pi * m * sc.k * T / sc.h**2)**1.5 * 1e-6
    vth = 100 * np.sqrt(3 * sc.k * T / m)
    dens = np.array([[N_ACC], [trap]])
    p1 = nv * np.array([[np.exp(-E_ACC / vt) / G_ACC],
                        [np.exp(-E_TRAP / vt)]])
    cap = vth * np.array([[sig], [SIG_TRAP]])

    def charge(y):
        p = np.exp(y)
        return p + comp - np.sum(dens * p1 / (p1 + p))
    pb = np.exp(brentq(charge, np.log(1e3), np.log(2e17), xtol=1e-13))
    net = dens.sum() - comp
    vs = BARRIER + v_rev - vt * np.log(nv / pb)
    veff = vs - vt * (np.sum(dens * np.log1p(pb / p1)) + pb) / net
    width = np.sqrt(2 * eps * veff / (q * net))
    mu = MU300 * (300 / T)**MU_EXP
    w0 = q * mu * pb / eps * width / thick
    return SimpleNamespace(T=T, vt=vt, nv=nv, vth=vth, dens=dens, p1=p1,
                           cap=cap, pb=pb, net=net, vs=vs, veff=veff,
                           width=width, mu=mu, w0=w0, thick=thick, comp=comp)


def solve_bands(d):
    """Newton solution of nonlinear Poisson; u = band bending / kT."""
    x = np.concatenate([np.linspace(0, 2.5 * d.width, 1000),
                        np.geomspace(2.5 * d.width, d.thick, 600)[1:]])
    h = np.diff(x)
    vol = np.zeros_like(x)
    vol[:-1] += h / 2
    vol[1:] += h / 2
    a = q / (eps * d.vt)
    u = d.vs / d.vt * np.clip(1 - x / d.width, 0, None)**2
    for _ in range(300):
        p = d.pb * np.exp(-u)
        ion = d.dens * d.p1 / (d.p1 + p)
        s = ion.sum(0) - p - d.comp
        ds = (ion * p / (d.p1 + p)).sum(0) + p
        res = np.diff(np.diff(u) / h) - (vol * a * s)[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = 1 / h[1:-1]
        band[2, :-1] = 1 / h[1:-1]
        band[1] = -(1 / h[:-1] + 1 / h[1:]) - (vol * a * ds)[1:-1]
        step = solve_banded((1, 1), band, -res)
        big = np.max(np.abs(step))
        u[1:-1] += step * min(1.0, 3 / max(big, 1e-30))
        if big < 1e-6:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    d.h, d.vol = h, vol
    # holes below exp(-40) of the bulk carry nothing; the floor avoids underflow
    d.p = d.pb * np.exp(-np.minimum(u, 40))
    d.ion = d.dens * d.p1 / (d.p1 + d.p)
    return d


def response(d, w):
    """Complex capacitance C - i G/omega per area from linearized transport."""
    n, h, p = len(d.p), d.h, d.p
    kappa = 1 + (d.cap * d.ion / (1j * w + d.cap * (d.p1 + p))).sum(0)
    screen = d.vol * q * kappa * p / (eps * d.vt)
    store = 1j * w * kappa * d.vol / (d.mu * d.vt)
    pe = np.sqrt(p[1:] * p[:-1])
    up = pe / (h * p[:-1])
    dn = pe[:-1] / (h[:-1] * p[1:-1])
    ab = np.zeros((5, 2 * n), complex)
    # even unknowns: potential; odd unknowns: hole quasi-Fermi potential
    ab[4, 0:2*n-4:2] = 1 / h[:-1]
    ab[0, 4:2*n:2] = 1 / h[1:]
    ab[2, 2:2*n-2:2] = -(1 / h[:-1] + 1 / h[1:]) - screen[1:-1]
    ab[1, 3:2*n-2:2] = screen[1:-1]
    ab[2, 0] = ab[2, 2*n-2] = ab[2, 2*n-1] = 1
    ab[0, 3:2*n:2] = up
    ab[4, 1:2*n-4:2] = dn
    ab[2, 1:2*n-2:2] = -(up + np.concatenate([[0], dn]) + store[:-1])
    ab[3, 0:2*n-2:2] = store[:-1]
    rhs = np.zeros(2 * n, complex)
    rhs[0] = 1
    sol = solve_banded((2, 2), ab, rhs)
    return eps * (sol[0] - sol[2]) / h[0]


def half_step(d):
    """Plateaus and half-height angular frequency read off the full solution."""
    lo = response(d, 1e-4 * d.w0).real
    hi = response(d, 1e4 * d.w0).real
    y = brentq(lambda t: response(d, np.exp(t)).real - (lo + hi) / 2,
               np.log(d.w0 / 300), np.log(d.w0 * 30), xtol=1e-6)
    return lo, hi, np.exp(y)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---- the step without any deep trap
ex = solve_bands(device(T_EX))
c_lo, c_hi, w_half = half_step(ex)
assert abs(c_lo * ex.width / eps - 1) < 0.01
assert abs(c_hi * ex.thick / eps - 1) < 0.001
assert abs(w_half / ex.w0 - 1) < 0.10       # finite dopant exchange allowed for
loss_ratio = -response(ex, w_half).imag / (c_lo - c_hi)
assert abs(loss_ratio - 0.5) < 0.02

fast = solve_bands(device(T_EX, sig=1e-9))  # dopant exchange made fast
curve_error = 0.0
for r in (0.1, 0.3, 1, 3, 10):
    debye = eps / fast.thick + (eps / fast.width - eps / fast.thick) / (1 + r*r)
    diff = abs(response(fast, r * fast.w0).real - debye) * fast.width / eps
    curve_error = max(curve_error, diff)
assert curve_error < 0.01

# ---- capacitance against temperature at a fixed frequency
scan_T = [130, 150, 170, 190, 220, 250]
scan_C = [response(solve_bands(device(t)), 2*np.pi*1e5).real * AREA * 1e12
          for t in scan_T]
assert np.all(np.diff(scan_C) > 0) and scan_C[-1] > 100 * scan_C[0]

# ---- virtual Arrhenius experiment, read as if a trap were present
temps = np.array([130., 145., 160., 175., 190.])
inv = q / (sc.k * temps)


def arrhenius(comp, sig):
    w = np.array([half_step(solve_bands(device(t, comp=comp, sig=sig)))[2]
                  for t in temps])
    slope, icpt = np.polyfit(inv, np.log(w / temps**2), 1)
    return -slope, icpt, w


def predicted_energy(comp):
    d = device(q / (sc.k * inv.mean()), comp=comp)
    s = 1 / (1 + d.pb/(d.pb+comp) + d.pb/(N_ACC-comp-d.pb))
    return s * (E_ACC + 1.5*d.vt) - (MU_EXP + 2)*d.vt, s


loss = lambda z: np.log1p(z*z) / (2*z)      # loss of one trap level, z = omega/e
z_peak = minimize_scalar(lambda z: -loss(z), bounds=(0.5, 6),
                         method="bounded").x
e_app, icpt, w_arr = arrhenius(N_DON, SIG_ACC)
e_pred, s_comp = predicted_energy(N_DON)
assert abs(e_app - e_pred) < 0.003
sigma_app = np.exp(icpt) / (z_peak * ex.vth * ex.nv / T_EX**2)
LOW_COMP = 1e12
e_low_fast, _, _ = arrhenius(LOW_COMP, 1e-9)
e_low_real, _, _ = arrhenius(LOW_COMP, SIG_ACC)
e_low_pred, s_low = predicted_energy(LOW_COMP)
assert abs(e_low_fast - e_low_pred) < 0.003

# ---- thickness and bias: bulk cutoff against a real trap
thin = solve_bands(device(T_EX, thick=THICK/2))
bias = solve_bands(device(T_EX, v_rev=10.0))
rc_thin = half_step(thin)[2] / w_half
rc_bias = half_step(bias)[2] / w_half
assert abs(rc_thin - 2) < 0.1
assert abs(rc_bias / (bias.width / ex.width) - 1) < 0.05


def trap_peak(**kw):
    d = solve_bands(device(300.0, trap=N_TRAP, **kw))
    e = d.cap[1, 0] * d.p1[1, 0]
    y = minimize_scalar(lambda t: response(d, np.exp(t)).imag,
                        bounds=(np.log(0.3*e), np.log(10*e)),
                        method="bounded", options={"xatol": 1e-5}).x
    step = response(d, 0.01*e).real - response(d, 300*e).real
    return np.exp(y), e, -response(d, np.exp(y)).imag / step, \
        response(d, 300*e).real * d.width / eps


w_trap, e_rate, trap_ratio, trap_plateau = trap_peak()
# the crossing region has finite width and the trap charge reacts on the bands
assert abs(w_trap / e_rate / z_peak - 1) < 0.12
assert abs(trap_ratio - loss(z_peak)) < 0.03
assert trap_plateau > 0.9
tr_thin = trap_peak(thick=THICK/2)[0] / w_trap
tr_bias = trap_peak(v_rev=10.0)[0] / w_trap
assert abs(tr_thin - 1) < 0.05 and abs(tr_bias - 1) < 0.05

# ---- finite speed of dopant charge exchange
lag_sig = [1e-12, 1e-14, 1e-16]
lag = [half_step(solve_bands(device(T_EX, sig=s)))[2] / ex.w0 for s in lag_sig]
assert lag[-1] < lag[0]

# ---- neglected effects at the example's numbers
field = q * ex.net * ex.width / eps
pf = np.sqrt(q * field / (np.pi * eps))
e00 = sc.hbar / 2 * np.sqrt(ex.net*1e6 / (sc.m_e * eps*100))
orbit = sc.hbar / np.sqrt(2 * sc.m_e * E_ACC * q)
spacing = (4*np.pi*N_ACC*1e6/3)**(-1/3)
rich = 4*np.pi*q*sc.m_e*sc.k**2/sc.h**3 * 1e-4
leak = rich * T_EX**2 * np.exp(-BARRIER/ex.vt)
bulk_R = (THICK-ex.width) / (q*ex.mu*ex.pb*AREA)
hot = device(300.0)
heavy = device(T_EX, mass=2.0)

print("INPUTS (round model parameters)")
print(f"acceptors, donors: {N_ACC:.1e}, {N_DON:.1e} cm^-3")
print(f"acceptor energy, degeneracy: {E_ACC:.2f} eV, {G_ACC:.0f}")
print(f"acceptor capture cross-section: {SIG_ACC:.1e} cm2")
print(f"relative permittivity, hole mass: {EPS_R}, 1 m_e")
print(f"mobility at 300 K, power m: {MU300:.0f} cm2/Vs, {MU_EXP:.0f}")
print(f"thickness, area: {THICK*1e4:.0f} um, {AREA*100:.0f} mm2")
print(f"barrier, reverse bias: {BARRIER} eV, {V_REV} V")
print(f"STEP AT {T_EX:.0f} K, NO DEEP TRAP")
show("kT", ex.vt*1000, "meV")
show("valence density of states", ex.nv, "cm^-3")
show("p1", ex.p1[0, 0], "cm^-3")
show("bulk hole density", ex.pb, "cm^-3")
show("mobility", ex.mu, "cm2/Vs")
print(f"band bending Vs, Veff: {ex.vs:.4f}, {ex.veff:.4f} V")
show("depletion width", ex.width*1e7, "nm")
show("bulk resistance", bulk_R, "ohm")
print(f"low-frequency C, formula and solver: {eps/ex.width*AREA*1e12:.2f}, "
      f"{c_lo*AREA*1e12:.2f} pF")
print(f"high-frequency C, formula and solver: {eps/THICK*AREA*1e12:.4f}, "
      f"{c_hi*AREA*1e12:.4f} pF")
print(f"step frequency, formula and solver: {ex.w0/2e3/np.pi:.2f}, "
      f"{w_half/2e3/np.pi:.2f} kHz")
show("loss at half step / step height", loss_ratio)
show("largest curve error / low-frequency C, fast dopant", curve_error, fmt=".2e")
print("C at 100 kHz, T in K : C in pF")
print("  " + ", ".join(f"{t}: {c:.2f}" for t, c in zip(scan_T, scan_C)))
print("ARRHENIUS READING AS A TRAP")
print("T in K : step frequency in kHz")
print("  " + ", ".join(f"{t:.0f}: {w/2e3/np.pi:.2f}"
                       for t, w in zip(temps, w_arr)))
print(f"apparent energy, fit and formula: {e_app:.4f}, {e_pred:.4f} eV")
show("sensitivity s", s_comp)
show("false capture cross-section", sigma_app, "cm2", ".2e")
print(f"donors {LOW_COMP:.0e} cm^-3: s = {s_low:.3f}")
print(f"  energy, fast-dopant fit and formula: {e_low_fast:.4f}, "
      f"{e_low_pred:.4f} eV")
show("  energy with example cross-section", e_low_real, "eV")
print("DISCRIMINATION: frequency ratios")
print(f"half thickness, RC and trap: {rc_thin:.3f}, {tr_thin:.3f}")
print(f"bias 1 to 10 V, RC and trap: {rc_bias:.3f}, {tr_bias:.3f}")
show("width ratio for bias 1 to 10 V", bias.width/ex.width)
print(f"control trap at 300 K: {E_TRAP} eV, {SIG_TRAP:.0e} cm2, "
      f"{N_TRAP:.0e} cm^-3")
print(f"trap emission rate, loss peak: {e_rate:.1f}, {w_trap:.1f} s^-1")
print(f"peak omega/e, theory and solver: {z_peak:.3f}, {w_trap/e_rate:.3f}")
print(f"trap loss/step, theory and solver: {loss(z_peak):.3f}, "
      f"{trap_ratio:.3f}")
show("trap high-frequency plateau / (eps/W)", trap_plateau)
print("NEGLECTED EFFECTS AND LIMITS")
print("dopant cross-section in cm2 : step frequency / formula")
print("  " + ", ".join(f"{s:.0e}: {r:.3f}" for s, r in zip(lag_sig, lag)))
print(f"peak field, field lowering: {field/1e6:.3f} MV/cm, {pf:.3f} eV")
show("tunnelling energy E00", e00*1000, "meV")
show("degeneracy p/Nv", ex.pb/ex.nv, fmt=".2e")
show("dopant spacing / orbit radius", spacing/orbit)
show("thermionic leakage", leak, "A/cm2", ".1e")
show("step frequency ratio for hole mass 2 m_e", heavy.w0/ex.w0)
show("step frequency change for 20% mobility change",
     100*(1.2*ex.mu*q*ex.pb*ex.width/(eps*THICK)/ex.w0-1), "%")
show("step frequency at 300 K", hot.w0/2e6/np.pi, "MHz")
print("done: every assertion held")
```

Printed output:

```
INPUTS (round model parameters)
acceptors, donors: 1.0e+17, 1.0e+16 cm^-3
acceptor energy, degeneracy: 0.20 eV, 4
acceptor capture cross-section: 1.0e-13 cm2
relative permittivity, hole mass: 9.7, 1 m_e
mobility at 300 K, power m: 100 cm2/Vs, 2
thickness, area: 300 um, 1 mm2
barrier, reverse bias: 1.5 eV, 1.0 V
STEP AT 170 K, NO DEEP TRAP
kT: 14.65 meV
valence density of states: 1.07e+19 cm^-3
p1: 3.15e+12 cm^-3
bulk hole density: 2.826e+13 cm^-3
mobility: 311.4 cm2/Vs
band bending Vs, Veff: 2.3118, 2.2744 V
depletion width: 164.6 nm
bulk resistance: 2126 ohm
low-frequency C, formula and solver: 521.78, 521.78 pF
high-frequency C, formula and solver: 0.2863, 0.2863 pF
step frequency, formula and solver: 143.38, 141.37 kHz
loss at half step / step height: 0.4992
largest curve error / low-frequency C, fast dopant: 1.53e-04
C at 100 kHz, T in K : C in pF
  130: 0.65, 150: 30.37, 170: 347.74, 190: 505.82, 220: 521.86, 250: 523.15
ARRHENIUS READING AS A TRAP
T in K : step frequency in kHz
  130: 2.41, 145: 14.53, 160: 62.11, 175: 205.58, 190: 557.11
apparent energy, fit and formula: 0.1663, 0.1659 eV
sensitivity s: 0.9991
false capture cross-section: 3.99e-16 cm2
donors 1e+12 cm^-3: s = 0.500
  energy, fast-dopant fit and formula: 0.0581, 0.0560 eV
  energy with example cross-section: 0.07162 eV
DISCRIMINATION: frequency ratios
half thickness, RC and trap: 1.975, 0.998
bias 1 to 10 V, RC and trap: 2.228, 1.012
width ratio for bias 1 to 10 V: 2.226
control trap at 300 K: 0.5 eV, 1e-15 cm2, 5e+15 cm^-3
trap emission rate, loss peak: 1167.8, 2298.1 s^-1
peak omega/e, theory and solver: 1.980, 1.968
trap loss/step, theory and solver: 0.402, 0.412
trap high-frequency plateau / (eps/W): 0.9824
NEGLECTED EFFECTS AND LIMITS
dopant cross-section in cm2 : step frequency / formula
  1e-12: 0.998, 1e-14: 0.922, 1e-16: 0.416
peak field, field lowering: 0.276 MV/cm, 0.128 eV
tunnelling energy E00: 1.788 meV
degeneracy p/Nv: 2.64e-06
dopant spacing / orbit radius: 30.62
thermionic leakage: 1.2e-38 A/cm2
step frequency ratio for hole mass 2 m_e: 2.812
step frequency change for 20% mobility change: 20 %
step frequency at 300 K: 17.14 MHz
done: every assertion held
```
